# Bitline signal of ferroelectric memory cells and the optimal bitline capacitance

A ferroelectric capacitor of area $A$ and thickness $t$ connects a plate line to a bitline through an access transistor. The bitline has a linear capacitance $C_{bl}$ to ground. It is discharged to zero and then left floating. The plate is raised from zero to $V_p>0$, and the bitline voltage $V$ is compared while the plate is still at $V_p$.

Let $v$ be the plate voltage minus the bitline voltage, and let $q$ be the charge that has flowed onto the plate-side electrode since the start of the read. Positive polarization is the direction favoured by $v>0$. Datum 0 starts at $+P_r$ and does not switch. Datum 1 starts at $-P_r$ and switches. Their final bitline voltages are $V_0$ and $V_1$, and the signal is $S=V_1-V_0$.

The capacitor is modelled by a linear dielectric part $C_d=\varepsilon_0\varepsilon_r A/t$ and a polarization that saturates at $P_r$. For datum 1 the polarization rises linearly with $v$ and reaches $+P_r$ at the voltage $V_s$. With $Q_s=2P_rA$, the branches for rising $v$ are

$$q_0(v)=C_0v,\qquad C_0=C_d,$$

$$q_1(v)=\begin{cases}C_1v, & 0\le v\le V_s\\ Q_s+C_dv, & v\ge V_s\end{cases}\qquad C_1=C_d+\frac{Q_s}{V_s}.$$

The two pieces of $q_1$ meet at $v=V_s$, and $C_1>C_0$.

**Result.** If switching is incomplete, the cell acts as one of two linear capacitors and

$$S=V_p\,\frac{C_{bl}(C_1-C_0)}{(C_0+C_{bl})(C_1+C_{bl})},$$

which is largest at $C_{bl}=\sqrt{C_0C_1}$. If switching completes,

$$S=\frac{2P_rA}{C_{bl}+C_d}.$$

A 2T2C cell senses $S$. A 1T1C cell with a midpoint reference senses $S/2$.

## Route 1: charge conservation and a slow plate ramp

**Bitline voltages.** Let the plate voltage $U$ rise slowly from 0 to $V_p$. When charge $q$ enters the plate-side electrode, the electrode facing the bitline acquires $-q$. The net charge of the floating node does not change, so the initially discharged bitline capacitance acquires $+q$:

$$C_{bl}V=q(v),\qquad V=U-v.$$

Eliminating $V$ gives

$$q(v)+C_{bl}v=C_{bl}U.$$

The left side increases strictly with $v$. Hence $v$ rises with $U$, and the capacitor follows its branch without reversal.

At $U=V_p$, datum 0 gives $v=C_{bl}V_p/(C_0+C_{bl})$ and therefore

$$V_0=\frac{C_0V_p}{C_0+C_{bl}}.$$

On the first piece of the datum 1 branch, the same steps give

$$V_1=\frac{C_1V_p}{C_1+C_{bl}},\qquad v=\frac{C_{bl}V_p}{C_1+C_{bl}}.$$

This solution requires $v\le V_s$. For $V_p\le V_s$ the condition is met at every $C_{bl}$. For $V_p>V_s$ it reads

$$C_{bl}\le C_c,\qquad C_c=\frac{C_1V_s}{V_p-V_s}.$$

For $C_{bl}\ge C_c$ the second piece applies. Then $C_{bl}V_1=Q_s+C_d(V_p-V_1)$, so

$$V_1=\frac{Q_s+C_dV_p}{C_{bl}+C_d}.$$

**Signal.** Subtracting $V_0$ in the complete-switching case cancels the dielectric term $C_dV_p$ and leaves $S=Q_s/(C_{bl}+C_d)$. In the incomplete case,

$$S=V_p\,\frac{C_1(C_0+C_{bl})-C_0(C_1+C_{bl})}{(C_0+C_{bl})(C_1+C_{bl})}
=V_p\,\frac{C_{bl}(C_1-C_0)}{(C_0+C_{bl})(C_1+C_{bl})}.$$

**Optimum.** Differentiation at fixed $V_p$, $C_0$ and $C_1$ gives

$$\frac{dS}{dC_{bl}}=V_p(C_1-C_0)\,\frac{C_0C_1-C_{bl}^2}{(C_0+C_{bl})^2(C_1+C_{bl})^2}.$$

The derivative is positive below $\sqrt{C_0C_1}$ and negative above it. The stationary point is therefore the maximum of the two-capacitor expression. Inserting it gives

$$S_{max}=V_p\,\frac{\sqrt{C_1}-\sqrt{C_0}}{\sqrt{C_1}+\sqrt{C_0}}.$$

When $V_p>V_s$, the two-capacitor expression ends at $C_c$, where it joins the complete-switching expression continuously. The latter falls with $C_{bl}$. The maximum over all bitline capacitances is thus at

$$C_{bl}=\min\!\left(\sqrt{C_0C_1},\,C_c\right).$$

The geometric mean is the smaller of the two when $V_p\le V_s\left(1+\sqrt{C_1/C_0}\right)$.

**Sensing.** A 2T2C cell stores opposite data in two equal capacitors on two equal bitlines. Its sense amplifier receives $V_1-V_0=S$, with a sign set by the datum.

A 1T1C cell compares its bitline with a reference $V_{ref}$. The margins for the two data are $V_1-V_{ref}$ and $V_{ref}-V_0$, and their sum is $S$. The smaller margin cannot exceed $S/2$. It equals $S/2$ when the margins are equal, which requires $V_{ref}=(V_1+V_0)/2$.

## Route 2: a descending potential and logarithmic capacitances

**Equation of motion.** Let the plate source now step abruptly to $V_p$ and act through a constant series resistance $R>0$. The charge $q$ is the variable, and the branches are written as voltages:

$$v_0(q)=\frac{q}{C_0},\qquad
v_1(q)=\begin{cases}q/C_1, & 0\le q\le C_1V_s\\ (q-Q_s)/C_d, & q\ge C_1V_s\end{cases}$$

The same charge passes through the ferroelectric and bitline capacitors in series. Summing voltages around the loop gives, for datum $i$,

$$R\frac{dq}{dt'}=V_p-v_i(q)-\frac{q}{C_{bl}},$$

where $t'$ is time. Define

$$\Phi_i(q)=\int_0^q v_i(q')\,dq'+\frac{q^2}{2C_{bl}}-V_pq.$$

Then

$$R\frac{dq}{dt'}=-\frac{d\Phi_i}{dq},\qquad
\frac{d\Phi_i}{dt'}=-\frac{1}{R}\left(\frac{d\Phi_i}{dq}\right)^2\le 0.$$

The slope of $\Phi_i$ is continuous and strictly increasing. It equals $-V_p$ at $q=0$ and becomes positive at large $q$, so $\Phi_i$ has one minimum $q_i^*$. The first-order equation cannot carry $q$ across this rest point. The charge therefore rises towards $q_i^*$ without reversal, and the final bitline voltage is $q_i^*/C_{bl}$, independent of $R$.

**Minimum on a linear piece.** For $v=q/C$, completing the square gives

$$\Phi=\frac12\left(\frac1C+\frac1{C_{bl}}\right)\left(q-\frac{V_pCC_{bl}}{C+C_{bl}}\right)^2-\frac{V_p^2CC_{bl}}{2(C+C_{bl})}.$$

The minimum corresponds to $V=V_pC/(C+C_{bl})$. This holds with $C=C_0$ for datum 0 and with $C=C_1$ for datum 1 before saturation.

The slope at the end of the first datum 1 piece decides where the minimum lies:

$$\left.\frac{d\Phi_1}{dq}\right|_{q=C_1V_s}=V_s+\frac{C_1V_s}{C_{bl}}-V_p.$$

If this slope is positive or zero, the minimum is on the first piece. If it is negative, switching completes, and the minimum satisfies

$$\frac{q-Q_s}{C_d}+\frac{q}{C_{bl}}=V_p
\quad\Longrightarrow\quad
V_1=\frac{q}{C_{bl}}=\frac{Q_s+C_dV_p}{C_{bl}+C_d}.$$

Since $V_0=C_dV_p/(C_{bl}+C_d)$, the complete-switching signal is $S=2P_rA/(C_{bl}+C_d)$.

**Optimum without differentiation.** For incomplete switching, measure the capacitances from their geometric mean $g=\sqrt{C_0C_1}$:

$$C_1=g\,e^{d},\qquad C_0=g\,e^{-d},\qquad C_{bl}=g\,e^{x},\qquad d=\tfrac12\ln\frac{C_1}{C_0}>0.$$

The signal becomes

$$\frac{S}{V_p}=\frac{1}{1+e^{x-d}}-\frac{1}{1+e^{x+d}}
=\frac{\sinh d}{\cosh d+\cosh x}.$$

Multiplying out the denominators and returning to capacitances gives the two-capacitor expression stated in the result. Because $\cosh x\ge1$, with equality at $x=0$, the maximum is at $C_{bl}=g$:

$$S_{max}=V_p\tanh\frac d2=V_p\tanh\!\left(\frac14\ln\frac{C_1}{C_0}\right).$$

The signal is even in $x$. Bitlines that are too large or too small by the same factor lose the same signal, provided that switching is incomplete for both.

If the slope criterion ends the first piece at a capacitance below $g$, the signal rises up to that end and falls beyond it, as $Q_s/(C_{bl}+C_d)$ does. The end point is then the optimum.

**Sensing.** Label the datum by $s=+1$ for datum 1 and $s=-1$ for datum 0. With $\bar V=(V_1+V_0)/2$,

$$V(s)=\bar V+\frac{sS}{2}.$$

The complementary bitlines of a 2T2C cell differ by $V(s)-V(-s)=sS$. A 1T1C cell with reference $\bar V+r$ produces $sS/2-r$. Its smaller margin is $S/2-|r|$, which is largest for the midpoint reference, $r=0$.

## What each route assumes

Both routes assume the following:

- The bitline is linear, initially discharged and free of leakage, and the sense amplifier draws no charge before the comparison.
- The access transistor conducts until charge transfer has ended.
- The capacitor starts at $\pm P_r$ and follows the stated piecewise-linear branches.
- $C_{bl}$ is varied at fixed $V_p$, $C_0$ and $C_1$.
- The two halves of a 2T2C cell match, and the 1T1C reference follows the midpoint when $C_{bl}$ changes.

Route 1 also assumes a plate ramp slow enough that the voltage across the access transistor can be set to zero. The branch $q(v)$ has to describe the capacitor during this slow ramp.

Route 2 instead assumes an abrupt source step, a constant positive series resistance and no inductance. The relation $v(q)$ has to hold throughout the transient, independently of the rate of charging.

## Application to an embedded memory capacitor

Consider a model PZT capacitor with $t=$ 70 nm, $A=$ 0.4 µm² and $V_p=$ 1.5 V. The assumed material parameters are $P_r=$ 20 µC/cm², $\varepsilon_r=$ 400 and $V_s=$ 1.0 V. They give $Q_s=$ 160 fC, $C_0=$ 20.2 fF and $C_1=$ 180 fF.

The geometric mean is 60.4 fF, and switching completes from $C_c=$ 360 fF upwards. The geometric mean is the smaller value and hence the optimum. The table compares these two bitlines with a longer one of assumed capacitance 500 fF.

| $C_{bl}$ (fF) | $V_1$ (V) | $V_0$ (V) | 2T2C signal (V) | 1T1C signal (V) |
|---|---|---|---|---|
| 60.4 | 1.12 | 0.376 | 0.747 | 0.374 |
| 360 | 0.500 | 0.0797 | 0.420 | 0.210 |
| 500 | 0.366 | 0.0584 | 0.308 | 0.154 |

At the optimum the capacitor retains $v=$ 0.376 V, so a fraction 0.376 of the polarization charge $Q_s$ is switched. The largest signal therefore occurs with incomplete switching in this model. Using the complete-switching formula at this bitline capacitance would give 1.98 V. This exceeds $V_p$ and contradicts $0\le V_0<V_1<V_p$.

A required sensing margin $V_m$ also limits the bitline capacitance from above. In the complete-switching range the limits are

$$C_{bl}^{1T1C}=\frac{P_rA}{V_m}-C_d,\qquad
C_{bl}^{2T2C}=\frac{2P_rA}{V_m}-C_d=2C_{bl}^{1T1C}+C_d.$$

For an assumed margin of 100 mV they are 780 fF and 1580 fF. Both exceed $C_c$, as the formulas require. At this margin, the 2T2C cell permits more than twice the bitline capacitance of the 1T1C cell.